# The Kalos–Levesque–Verlet domain equation: margin comments on limits and scales

### 1. Beside "the Green's function": which operator, which units

Two nonrelativistic electrons at $R=(\mathbf r_1,\mathbf r_2)$ move in the field of two protons A and B, clamped a distance $d$ apart. Write $D=\hbar^2/2m_e$ and $\kappa=e^2/4\pi\varepsilon_0$, so that the Bohr radius is $a_0=2D/\kappa$ and the hartree is $E_h=\kappa/a_0$. With $s=|\mathbf r_1-\mathbf r_2|$ and the six-dimensional Laplacian,

$$H=-D\nabla^2+V,\qquad V=W+\frac{\kappa}{s}-\kappa\sum_{i=1}^{2}\left(\frac1{r_{iA}}+\frac1{r_{iB}}\right),\qquad W=V_0+\frac{\kappa}{d}.$$

The constant $V_0$ shifts the ground-state energy $E_0$ of H₂, proton repulsion included, to $\lambda_0=E_0+V_0$. The spins form a singlet, so the spatial ground state is symmetric and nodeless. We require $\lambda_0>0$. Then $G=H^{-1}=\int_0^\infty e^{-tH}dt$ exists, is symmetric in its arguments, and is nonnegative by the Feynman–Kac formula. The "time" $t$ is imaginary time divided by $\hbar$, an inverse energy.

To each point $R_0$ assign a bounded domain $\Omega$ around it and a constant $U>0$. The domain Green's function solves $(-D\nabla'^2+U)\,G_U(R',R_0)=\delta(R'-R_0)$ in $\Omega$ and is zero on the boundary and outside. The derivative $\partial_n'$ is along the outward normal.

### 2. Beside "by Green's theorem": one identity, two uses

Take a function $\varphi$ for which the following integrals converge, and integrate $\varphi\,(-D\nabla'^2+U)G_U-G_UH\varphi$ over $\Omega$. The delta function turns the first product into $\varphi(R_0)$. Evaluated instead by Green's second identity, the two Laplacians give a surface integral, from which $G_U\partial_n'\varphi$ drops out because $G_U$ vanishes there. The term $(U-V)G_U\varphi$ remains in the volume. Equating the two evaluations gives

$$\varphi(R_0)=\int_\Omega G_U\,H\varphi\,dR'+(\mathcal K\varphi)(R_0),\tag{1}$$

$$(\mathcal K\varphi)(R_0)=\oint_{\partial\Omega}\varphi\,[-D\,\partial_n'G_U]\,dS'+\int_\Omega\varphi\,[U-V]\,G_U\,dR'.$$

The choice $\varphi(R')=G(R,R')$ makes $H\varphi$ a delta function and yields the domain equation:

$$\begin{aligned}G(R,R_0)={}&G_U(R,R_0)+\oint_{\partial\Omega}G(R,R')\,[-D\,\partial_n'G_U(R',R_0)]\,dS'\\&+\int_\Omega G(R,R')\,[U-V(R')]\,G_U(R',R_0)\,dR'.\end{aligned}\tag{2}$$

The choice $\varphi=1$ cancels $V$ and yields a sum rule:

$$P_S+P_V=1,\qquad P_S=\oint[-D\,\partial_n'G_U]\,dS',\qquad P_V=UT,\qquad T=\int_\Omega G_U\,dR'.\tag{3}$$

### 3. Beside "all terms are nonnegative": weights and probabilities

The maximum principle gives $G_U\ge0$. Since $G_U$ falls to zero at the wall, $-D\,\partial_n'G_U\ge0$. If $U\ge V$ throughout $\Omega$, every term of (2) is therefore nonnegative. By (3), a step from $R_0$ can be drawn as a surface step with probability $P_S$ or a volume step with probability $P_V$.

A volume step, drawn from $UG_U$, carries the weight $1-V/U$. This weight is a probability of continuing where $0\le V\le U$. Near a proton $V$ is unbounded below, so for any shift there is a region where the weight exceeds 1.

A guiding function restores probabilities. Take $f=\exp[-\sum_i(r_{iA}+r_{iB})/a_0]$, and let $\theta_i$ be the angle between the directions from the two protons to electron $i$. Because $\nabla_i^2r_{iA}=2/r_{iA}$, the kinetic term cancels all four attractions, and the local energy is

$$E_L=\frac{Hf}{f}=W+\frac\kappa s-E_h\,(2+\cos\theta_1+\cos\theta_2)\ \ge\ \Lambda\equiv W-4E_h.$$

From here on we require $\Lambda>0$. The identity $\langle\varphi,H\varphi\rangle=\int[Df^2|\nabla(\varphi/f)|^2+E_L\varphi^2]\,dR$ for real $\varphi$ then gives $\lambda_0\ge\Lambda$, which secures the premise of comment 1. Equation (1) with $\varphi=f$ becomes

$$1=p+\frac{(\mathcal Kf)(R_0)}{f(R_0)},\qquad p=\frac1{f(R_0)}\int_\Omega G_U\,f\,E_L\,dR'.\tag{4}$$

Both parts are nonnegative, and they define the guided walk. With probability $p$ it stops, at a point drawn from the integrand of $p$. Otherwise it moves on with the kernel of $\mathcal K$ multiplied by $f(R')/f(R_0)$.

### 4. Beside "choose a domain": product spheres and their one parameter

Let $\Omega$ be the product of two balls of radius $a$ centred on the present electron positions, whose separation is $s$. For $2a<s$, the triangle inequality keeps the electrons at least $s-2a$ apart. The attractions are negative and can be dropped from an upper bound, so $U\ge V$ holds with

$$U=W+\frac{\kappa}{s-2a}.\tag{5}$$

The problem for $G_U$ contains two lengths, the radius $a$ and the decay length $\sqrt{D/U}$. Both $G$ and $G_U$ have the dimension $(\text{energy})^{-1}(\text{length})^{-6}$. Hence $G_U$ is $1/(Da^4)$ times a function of $(R'-R_0)/a$ and of

$$x=a\sqrt{U/D}.$$

The probabilities $P_S$ and $P_V$ are functions of $x$ alone, and $T=(a^2/D)\,M(x)$ with a dimensionless $M$. Once (5) is inserted, $TE_h$ depends on the three ratios $a/a_0$, $s/a_0$ and $W/E_h$. The electron's mass and charge enter through the units, and $d$ enters through $W$.

### 5. Beside "$G_U$ is known": the step probabilities as a series

The heat kernel of a product domain factorises, so $G_U=\int_0^\infty e^{-Ut}g(\rho_1,t)\,g(\rho_2,t)\,dt$, where $\rho_i$ is the distance of electron $i$ from the centre of its ball. With $\tau=Dt/a^2$, the expansion in spherically symmetric modes that vanish at the wall is

$$g(\rho,t)=\frac1{2a^2\rho}\sum_{n\ge1}n\sin\frac{n\pi\rho}{a}\;e^{-n^2\pi^2\tau}.$$

Its volume integral $S$ is the probability that one freely diffusing electron has not yet reached its wall. Poisson summation gives a second form:

$$S(\tau)=2\sum_{n\ge1}(-1)^{n+1}e^{-n^2\pi^2\tau}=1-\frac{2}{\sqrt{\pi\tau}}\sum_{k\ge0}e^{-(2k+1)^2/4\tau}.\tag{6}$$

The product $e^{-Ut}S^2$ is the probability that neither wall has been reached and that a Poisson clock of rate $U$ has not rung. Thus $T$ is the mean duration of an unguided step, and

$$M(x)=\int_0^\infty e^{-x^2\tau}S^2\,d\tau,\qquad P_V=x^2M(x).$$

The second form of (6) transforms into a geometric series, which sums to $\int_0^\infty e^{-y^2\tau}S\,d\tau=(1-y/\sinh y)/y^2$. Expand one factor $S$ in $M$ by the first form and apply this transform to the other factor, with $y_n=\sqrt{x^2+n^2\pi^2}$. The terms $2(-1)^{n+1}/y_n^2$ add up to the same transform at $y=x$, which leaves

$$P_S(x)=\frac{x}{\sinh x}+2x^2\sum_{n\ge1}\frac{(-1)^{n+1}}{y_n\sinh y_n}.\tag{7}$$

The first term is the surface probability of a single ball, and the sum is the increase due to the second electron.

### 6. Beside "surface or volume": small and large $x$

For $x\ll1$, expand the exponential in $M$:

$$P_V=m_0x^2-m_1x^4+O(x^6),\qquad m_0=\int_0^\infty S^2d\tau,\qquad m_1=\int_0^\infty\tau S^2d\tau.\tag{8}$$

Comparison with the expansion of (7) gives

$$m_0=\frac16-2\sum_{n\ge1}\frac{(-1)^{n+1}}{n\pi\sinh n\pi},\qquad m_1=\frac7{360}-\sum_{n\ge1}(-1)^{n+1}\frac{1+n\pi\coth n\pi}{(n\pi)^3\sinh n\pi}.$$

The values are $m_0$ = 0.1127 and $m_1$ = 0.007953, with ratio $\mu=m_1/m_0$ = 0.0706. In this regime the step ends at the wall after a mean time $m_0a^2/D$. That is 0.676 times the value $a^2/6D$ for one ball, because the first electron to arrive ends the step.

For $x\gg1$, short times dominate. Write $q=1-S$, so that $P_S=x^2\int_0^\infty e^{-x^2\tau}(2q-q^2)\,d\tau$. The term $2q$ gives $2x/\sinh x$. By (6), $q^2$ begins with $(4/\pi\tau)\,e^{-1/2\tau}$, whose transform is a modified Bessel function:

$$P_S=4x\,e^{-x}-\frac{8x^2}{\pi}K_0(\sqrt2\,x)+O(xe^{-3x}).\tag{9}$$

The leading term counts the two electrons separately. The correction removes the double counting of histories in which both would have reached their walls before the clock rang. Its size relative to the leading term is asymptotically $(\sqrt2\,x/\pi)^{1/2}e^{-(\sqrt2-1)x}$.

Define the crossover by $P_S=P_V=1/2$. Equation (7) places it at $x_c$ = 2.59, against 2.18 for a single ball. The table gives $P_S$ on both sides of it.

| $x$ | series (7) | small-$x$ form (8) | large-$x$ form (9) |
|---|---|---|---|
| 1/2 | 0.9723 | 0.9723 | – |
| 1 | 0.8948 | 0.8953 | – |
| 2 | 0.6520 | 0.6765 | 0.6509 |
| 4 | 0.2196 | – | 0.2196 |
| 8 | 0.01000 | – | 0.01000 |

### 7. Beside "any upper bound will do": the price of a large $U$

At fixed radius the crossover lies at $U_c=Dx_c^2/a^2$. For $U\ll U_c$, equation (8) gives $T=(m_0a^2/D)(1-\mu Ua^2/D+\dots)$, so a loose bound does not shorten the step at leading order.

For $U\gg U_c$, the wall contributes terms exponentially small in $\sqrt U$, and $T\to1/U$. On functions smooth near $R_0$, $G_U$ then acts as the asymptotic series $1/U+D\nabla^2/U^2+\dots$, and (1) becomes

$$\mathcal K\varphi=\varphi-\frac{H\varphi}{U}-\frac{D\nabla^2H\varphi}{U^2}+O(U^{-3}).$$

To first order, one step is the propagator $e^{-H/U}$. Equation (2) holds for every $U$, so raising the bound leaves $G$ unchanged, while the number of steps per unit time grows in proportion to $U$.

### 8. Beside "the radius is arbitrary": both ends give short steps

Hold $s$ fixed and use the bound (5). For $a\to0$, equation (8) gives

$$T=\frac{m_0a^2}{D}\left[1-\mu\left(W+\frac\kappa s\right)\frac{a^2}{D}+O(a^3)\right].$$

At the other end the gap $w=s-2a$ between the spheres closes. The repulsion overtakes $W$ in the bound at $w=\kappa/W$. As $w\to0$, both $U$ and $x$ diverge, $P_S$ vanishes exponentially, and

$$T=\frac w\kappa\left[1-\frac{Ww}{\kappa}+O(w^2)\right].$$

The duration vanishes at both ends of $0<a<s/2$, so it has a maximum $T_*$ at an interior radius $a_*$. From $M\le m_0$ and $P_V\le1$ follow two ceilings:

$$T_*<\frac{m_0s^2}{4D},\qquad T_*<\frac1W.$$

They cross at the separation $s_c=2\ell/\sqrt{m_0}$, where $\ell=\sqrt{D/W}$.

### 9. Beside "the repulsion is bounded": close and distant electrons

For $s\to0$ at fixed $W$, put $a=(s/2)(1-\eta)$. Then $x^2=s(1-\eta)^2/(2a_0\eta)+O(s^2)$, which is small as long as $\eta\gg s/a_0$. Equation (8) gives

$$T=\frac{m_0s^2}{4D}\left[1-2\eta-\frac{\mu s}{2a_0\eta}+\dots\right].$$

The first correction is the loss from smaller spheres, and the second is the loss from a higher bound. Their sum is least when they are equal:

$$\eta_*\simeq\frac12\sqrt{\frac{\mu s}{a_0}},\qquad T_*=\frac{m_0s^2}{4D}\left[1-2\sqrt{\frac{\mu s}{a_0}}+O(s/a_0)\right].\tag{10}$$

At this optimum $x^2\simeq\sqrt{s/\mu a_0}\to0$, which justifies the expansion. The best spheres nearly touch, and surface steps prevail even though $U$ diverges as $s^{-3/2}$.

For $s\to\infty$, take $\ell\ll a\ll s$, so that $x\simeq a/\ell$. From $T=(1-P_S)/U$ and (9), keeping the leading dependence on $s$ and on $a$,

$$\ln T\simeq-\ln W-\frac{\kappa}{Ws}-\frac{2\kappa a}{Ws^2}-4x\,e^{-x}.$$

The derivative with respect to $a$ vanishes when $(x-1)e^{-x}=e^{-L}$, where $L=\ln(2Ws^2/\kappa\ell)$. Therefore

$$a_*\simeq\ell\,(L+\ln L),\qquad T_*=\frac1W\left[1-\frac{\kappa}{Ws}+O(s^{-2}\ln s)\right].\tag{11}$$

The best radius grows logarithmically with the separation, and volume steps prevail. Each ceiling of comment 8 is approached in its own limit, so $s_c$ marks the crossover between (10) and (11).

### 10. Beside "the walk terminates": why shrinking spheres do not trap it

Iterating (2) gives $G=\sum_{j<n}\mathcal K^jG_U+\mathcal K^nG$, with $\mathcal K$ acting on the second argument. Multiply by $(Hf)(R)/f(R_0)$ and integrate over $R$. Since $GHf=f$, the nonnegative remainder becomes $\mathcal K^nf/f$, the probability that the guided walk makes $n$ moves without stopping. If that probability tends to zero, the series sums to $G$. The stopping point then has the density

$$\frac{f(R)\,E_L(R)\,G(R,R_0)}{f(R_0)},$$

which is $G$ times known factors, with no time-step error.

To prove termination, take the rule $a=\min(\gamma s/2,\,a_{\max})$ with fixed $0<\gamma<1$ and $a_{\max}>0$. Because $|\nabla_i\ln f|\le2/a_0$, equation (4) gives $p\ge\Lambda T\,e^{-4a/a_0}$. The duration $T$ increases with $a$ and decreases with $U$, so $p$ is bounded away from zero wherever $s$ is. By the conditional Borel–Cantelli lemma, a walk that never stops has, almost surely, a finite sum of its $p$ values. It must therefore have $s\to0$.

To exclude this, put $\sigma=s/a_0$ and $h=C+\sigma^{-1/2}$ with a constant $C>0$. The same gradient bound gives

$$\frac{H(fh)}{f}=E_Lh-D\nabla^2h-2D\,\nabla\ln f\cdot\nabla h\ \ge\ \Lambda C+E_h\left[\tfrac14\sigma^{-5/2}-2\sigma^{-3/2}\right].$$

The bracket has a finite minimum, at $\sigma=5/24$, so a large enough $C$ makes the right side nonnegative. Equation (1) then gives $\mathcal K(fh)\le fh$. The value of $h$ along the guided walk, set to zero after stopping, is thus a nonnegative supermartingale and stays bounded with probability one. This rules out $s\to0$, and the walk stops with probability one.

### 11. Beside "$V$ includes the shift": small and large $V_0$

Each application of $G$ multiplies a component with excitation energy $\Delta$, relative to the ground state, by $\lambda_0/(\lambda_0+\Delta)$. Reducing it by a factor $e$ takes $1/\ln(1+\Delta/\lambda_0)$ applications. In $G=\int_0^\infty e^{-tH}dt$ the ground state has the weight $e^{-\lambda_0t}$, so one application spans a mean time $1/\lambda_0$. The time needed for that reduction is

$$t_e=\frac1{\lambda_0\ln(1+\Delta/\lambda_0)}\simeq\begin{cases}\dfrac1\Delta+\dfrac1{2\lambda_0},&\lambda_0\gg\Delta,\\[2ex]\dfrac1{\lambda_0\,[\ln(\Delta/\lambda_0)+\lambda_0/\Delta]},&\lambda_0\ll\Delta.\end{cases}$$

The crossover lies at $\lambda_0\approx\Delta$. This formula needs $\lambda_0>0$ but not the stronger condition $\Lambda>0$, and it diverges as $\lambda_0\to0$. For a large shift $t_e$ levels off at $1/\Delta$ while the steps keep shortening. Since $t_e>1/\Delta$ and $T<1/W$, the ratio $t_e/T$ exceeds $W/\Delta$ and grows at least linearly with $V_0$.

### 12. Beside "for the hydrogen molecule": the numbers

Take a model molecule with an assumed proton distance $d$ = 1.4 $a_0$ and an assumed shift $V_0$ = 4 $E_h$. Then $W$ = 4.71 $E_h$ and $\Lambda$ = 0.714 $E_h$, which is positive as required. The three lengths derived above are $\ell$ = 0.326 $a_0$, $\kappa/W$ = 0.212 $a_0$ and $s_c$ = 1.94 $a_0$.

The table maximises $T=(1-P_S)/U$ over $a$, using (5) and (7). Its middle row has $s=d$. The last column is (10) in the first two rows and (11) in the last two.

| $s/a_0$ | $a_*/a_0$ | $U/E_h$ | $x$ | $P_S$ | $T_*E_h$ | limiting form |
|---|---|---|---|---|---|---|
| 0.1 | 0.0480 | 254 | 1.08 | 0.878 | 4.79 × 10⁻⁴ | 4.69 × 10⁻⁴ |
| 0.5 | 0.229 | 28.2 | 1.72 | 0.727 | 0.00970 | 0.00879 |
| 1.4 | 0.604 | 9.90 | 2.69 | 0.475 | 0.0530 | – |
| 5 | 1.78 | 5.41 | 5.86 | 0.0572 | 0.174 | 0.203 |
| 20 | 3.48 | 4.79 | 10.8 | 8.79 × 10⁻⁴ | 0.209 | 0.210 |

At $s=d$ the optimal $x$ lies within a tenth of $x_c$. Electrons one bond length apart thus put this model at the crossover between surface and volume steps.

For the weights, displace each electron from its own proton by the same vector, of length $b$ and perpendicular to the bond. Then $s=d$, the middle row applies, and

$$V=W+\frac\kappa d-\frac{2\kappa}{b}-\frac{2\kappa}{\sqrt{b^2+d^2}},\qquad E_L=W+\frac\kappa d-2E_h\left(1+\frac{b}{\sqrt{b^2+d^2}}\right).$$

The potential is negative for $b$ below 0.490 $a_0$. At $b$ = 0.25 $a_0$ it is −3.98 $E_h$, and an unguided volume step landing at the centre of the domain carries the weight 1.40, which exceeds 1. The local energy at the same point is 3.08 $E_h$, so the guided walk has a positive stopping density there.